\section*{Fano profile of a one-phonon donor replica in the photoionization continuum}

\section{Definitions and conventions}

A donor electron has one isotropic effective mass $m$ and moves in a crystal of static and high-frequency dielectric constants $\varepsilon_0$ and $\varepsilon_\infty$. Donor units are used, with $\hbar=1$: the length unit $a^*$ is the Bohr radius times $\varepsilon_0/m$ and the energy unit $\mathrm{Ha}^*$ is the hartree times $m/\varepsilon_0^2$, where $m$ is in free-electron masses. In these units
\begin{equation}
h=\frac{p^2}{2}-\frac1r,\qquad E_1=-\frac12,\qquad E_2=-\frac18
\end{equation}
are the donor Hamiltonian and its 1s and 2p energies. The radial functions are $u_1=2re^{-r}$ and $u_2=r^2e^{-r/2}/\sqrt{24}$. Light is polarized along $z$, so that 1s is excited to p states with $m_l=0$; below, 2p means this state.

One optical mode of energy $\omega$ couples to the electron through a spherical potential $W(r)$:
\begin{equation}
H=h+\omega b^\dagger b+\lambda W(r)(b+b^\dagger). \label{H}
\end{equation}
The number $\lambda$ counts orders; the physical coupling is $\lambda=1$. A state $|n;N\rangle$ has electron state $n$ and $N$ phonons. The replica is $|a\rangle=|2\mathrm p;1\rangle$, of energy $E_a=E_2+\omega$. Let $|\Psi_g\rangle$ be the ground state of $H$, of energy $E_g$. The absorption strength at final energy $E=E_g+h\nu$ is
\begin{equation}
S(E)=-\frac1\pi\,\mathrm{Im}\,\langle D|G(E+i0)|D\rangle,\quad |D\rangle=z|\Psi_g\rangle,\quad G=(E-H)^{-1}. \label{S}
\end{equation}
All wave functions are chosen real.

The p-wave Coulomb functions $F(r)$ and $\mathcal G(r)$ at $k=\sqrt{2E}$ behave at large $r$ as the sine and cosine of the same phase. Since $\int F_kF_{k'}dr$ contains $(\pi/2)\delta(k-k')=(\pi/2)k\,\delta(E-E')$, the energy-normalized wave is $u_E=\sqrt{2/(\pi k)}\,F$. Define, at $E=E_a$,
\begin{equation}
V=\int u_EWu_2\,dr,\qquad T=\frac1{\sqrt3}\int u_E\,r\,u_1\,dr. \label{VT}
\end{equation}
The factor $1/\sqrt3$ is the angular integral of $\cos\theta$ between s and p waves.

\section{Where the mode comes from}

\textbf{Lemma 1.} For dispersionless longitudinal optical phonons with Fröhlich coupling, the mode driven by a spherical charge $\rho$ gives
\begin{equation}
W=\sqrt{\frac CU}\,\phi,\quad \phi(\mathbf r)=\int\frac{\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}d^3r',\quad U=\int\rho\phi\,d^3r,\quad C=\frac{\omega\kappa}2, \label{W}
\end{equation}
with $\kappa=\varepsilon_0/\varepsilon_\infty-1$.

\textit{Proof.} Before the lattice responds, the ion attracts the electron with $-(1+\kappa)/r$. Electron and ion have opposite charges, so the phonon coupling is
\[
\sum_{\mathbf q}\left[g_q(e^{i\mathbf q\cdot\mathbf r}-1)b_{\mathbf q}+\mathrm{h.c.}\right],\qquad |g_q|^2=\frac{2\pi\omega\kappa}{\Omega q^2},
\]
where $\Omega$ is the crystal volume. The ion terms complete a square with $\omega b_{\mathbf q}^\dagger b_{\mathbf q}$ when $b_{\mathbf q}=B_{\mathbf q}+g_q^*/\omega$. In the electron terms this shift adds $2\sum|g_q|^2\cos(\mathbf q\cdot\mathbf r)/\omega$. The Fourier integral of $4\pi/q^2$ is $1/r$, hence
\[
\sum_{\mathbf q}|g_q|^2e^{i\mathbf q\cdot\mathbf r}=\frac{\omega\kappa}{2r}=\frac Cr,
\]
and the added potential is $+\kappa/r$. The attraction becomes $-1/r$, as in $h$, while the coupling $g_qe^{i\mathbf q\cdot\mathbf r}B_{\mathbf q}$ remains.

Let $\rho_{\mathbf q}=\int\rho\,e^{i\mathbf q\cdot\mathbf r}d^3r$ and $b=\sum g_q\rho_{\mathbf q}B_{\mathbf q}/\mathcal N$. The condition $[b,b^\dagger]=1$ requires $\mathcal N^2=\sum|g_q|^2|\rho_{\mathbf q}|^2=CU$. The coefficient of $b$ in the coupling is its commutator with $b^\dagger$:
\[
\frac1{\mathcal N}\sum_{\mathbf q}|g_q|^2e^{i\mathbf q\cdot\mathbf r}\rho_{\mathbf q}^*=\frac{C\phi}{\sqrt{CU}}=\sqrt{\frac CU}\,\phi .
\]
Because all frequencies are equal, $b$ can be completed to a set of independent modes of energy $\omega$. $\square$

Here $\rho$ is the spherically averaged 2p density minus the 1s density, the charge change that displaces the lattice on excitation. Integrating the densities gives
\begin{equation}
\phi=\frac1r\left[e^{-2r}(1+r)-e^{-r}\left(1+\frac{3r}4+\frac{r^2}4+\frac{r^3}{24}\right)\right].
\end{equation}
Keeping this mode and dropping the coupling to the others is a model assumption. Its effect on the width is estimated in the last section; its effect on $q$ is not.

\section{The theorem}

\textbf{Theorem.} Let $\omega>1/8$, $V\ne0$ and $T\ne0$, and let no phonon be present initially apart from the ground-state dressing. Define
\begin{equation}
M=-\langle2\mathrm p|z(h+\omega-E_1)^{-1}W|1\mathrm s\rangle+J,\qquad J=\mathrm{Re}\,\langle2\mathrm p|W(E_a-h+i0)^{-1}z|1\mathrm s\rangle, \label{M}
\end{equation}
\begin{equation}
\Gamma=2\pi\lambda^2V^2,\qquad q=\frac M{\pi VT},\qquad \epsilon=\frac{2(E-E_r)}\Gamma .
\end{equation}
Then, for fixed $\epsilon$ and $\lambda\to0$,
\begin{equation}
\frac{S(E)}{T^2}\longrightarrow\frac{(q+\epsilon)^2}{1+\epsilon^2}, \label{Fano}
\end{equation}
where $E_r=E_a+\lambda^2\Delta$ and
\begin{equation}
\Delta=\mathrm{Re}\,\langle2\mathrm p|W(E_a-h+i0)^{-1}W|2\mathrm p\rangle+2\langle2\mathrm p|W(E_2-\omega-h)^{-1}W|2\mathrm p\rangle. \label{shift}
\end{equation}

The condition $\omega>1/8$ places the replica above the ionization edge, because $E_a=\omega-1/8>0$. The same equation gives $E_a<\omega$, so ionization with one phonon left behind is closed. The potential $W$ is spherical, so the final states stay in the p wave. One open channel remains: the p continuum without phonons.

\subsection{Separating the discrete state}

\textbf{Lemma 2.} Let $P=1-|a\rangle\langle a|$, let $G_P$ be the resolvent of $PHP$ within the space kept by $P$, and let $|K\rangle=PH|a\rangle$. With $D_a=\langle a|D\rangle$,
\begin{equation}
\langle D|G|D\rangle=\langle D|G_P|D\rangle+\frac{A^2}{E-H_{aa}-\Sigma}, \label{split}
\end{equation}
where $A=D_a+\langle K|G_P|D\rangle$ and $\Sigma=\langle K|G_P|K\rangle$.

\textit{Proof.} Write the solution of $(E-H)|X\rangle=|D\rangle$ as $x|a\rangle+|X_P\rangle$. Its two components obey
\begin{align}
(E-H_{aa})x-\langle K|X_P\rangle&=D_a,\\
(E-PHP)|X_P\rangle-x|K\rangle&=P|D\rangle .
\end{align}
The second gives $|X_P\rangle=G_P(|D\rangle+x|K\rangle)$. Inserting this in the first gives $x=A/(E-H_{aa}-\Sigma)$. Then
\[
\langle D|X\rangle=\langle D|G_P|D\rangle+x\left(D_a+\langle D|G_P|K\rangle\right).
\]
The Hamiltonian and the wave functions are real, so $G_P$ is symmetric and the last bracket is $A$. The numerator is therefore $A^2$, not $|A|^2$; the phase of $A$ produces the asymmetry. $\square$

The operator $b+b^\dagger$ has no diagonal element, so $H_{aa}=E_a$.

\subsection{The transition amplitude}

\textbf{Lemma 3.} Near $E_a$, to first order in $\lambda$, $A=\lambda\pi VT(q-i)$.

\textit{Proof.} The dipole operator creates no phonon. The phonon in the final state must come from $W$, in one of two orders. First-order perturbation theory gives the one-phonon part of the ground state as
\[
-\lambda(h+\omega-E_1)^{-1}W|1\mathrm s\rangle,
\]
since an intermediate state $|s;1\rangle$ lies $E_s+\omega-E_1$ above $|1\mathrm s;0\rangle$. Its dipole element with 2p is $D_a$, the first term of $\lambda M$.

In the other order the photon acts first. The zero-phonon part of $|K\rangle$ is $\lambda W|2\mathrm p\rangle$, which gives
\begin{equation}
\langle K|G_P|D\rangle=\lambda\langle2\mathrm p|W(E-h+i0)^{-1}z|1\mathrm s\rangle+O(\lambda^3).
\end{equation}
The p-wave Green function of this expression is
\begin{equation}
g(r,r')=-\frac2kF(r_<)\left[\mathcal G(r_>)+iF(r_>)\right]. \label{green}
\end{equation}
Its prefactor follows from $(E-h)g=\delta(r-r')$, which requires a slope jump of 2 because $-h$ contains $\frac12d^2/dr^2$. The Wronskian with respect to $kr$ is $F'\mathcal G-F\mathcal G'=1$, so a prefactor $c$ produces the jump $-ck$, and $c=-2/k$.

The imaginary part of $g$ is $-(2/k)F(r)F(r')=-\pi u_E(r)u_E(r')$. Between $Wu_2$ and the dipole source it contributes $-i\pi VT$. The real part contributes $J$; it contains the bound p states as well as the principal value over the continuum. Thus $A=\lambda(M-i\pi VT)$, and the definition of $q$ completes the proof. $\square$

\subsection{Proof of the theorem}

The state $|a\rangle$ couples to zero phonons with amplitude $\lambda W$ and to two phonons with $\sqrt2\lambda W$. The zero-phonon part of $\Sigma$ has imaginary part $-\pi\lambda^2V^2=-\Gamma/2$ by \eqref{green}. In the two-phonon part the denominator is $E_a-(E_n+2\omega)=E_2-\omega-E_n$. It is negative for each p state, since 2p is the lowest, so this part is real. Together
\begin{equation}
\Sigma=\lambda^2\Delta-\frac{i\Gamma}2+O(\lambda^4).
\end{equation}
The denominator of \eqref{split} becomes $E-E_r+i\Gamma/2=(\Gamma/2)(\epsilon+i)$. The first term of \eqref{split} supplies the direct strength $T^2$ in leading order. Using $\lambda^2(\pi VT)^2/(\Gamma/2)=\pi T^2$,
\begin{equation}
\frac S{T^2}=1-\mathrm{Im}\,\frac{(q-i)^2}{\epsilon+i}. \label{compact}
\end{equation}
Multiply numerator and denominator by $\epsilon-i$:
\begin{equation}
(q^2-1-2iq)(\epsilon-i)=(q^2-1)\epsilon-2q-i(q^2-1+2q\epsilon).
\end{equation}
Hence
\begin{equation}
\frac S{T^2}=1+\frac{q^2-1+2q\epsilon}{1+\epsilon^2}=\frac{(q+\epsilon)^2}{1+\epsilon^2}. \qquad\square
\end{equation}

The photon energy is measured from the shifted ground state:
\begin{equation}
h\nu_r=E_a-E_1+\lambda^2(\Delta-\Delta_g),\quad \Delta_g=-\langle1\mathrm s|W(h+\omega-E_1)^{-1}W|1\mathrm s\rangle. \label{photon}
\end{equation}

\section{Remarks on $q$ and its limits}

\textbf{Coupling strength.} Both $M$ and $V$ are linear in $W$. In leading order a stronger coupling widens the profile as $\lambda^2$ and leaves $q$ unchanged. Reversing the sign of $W$, of $z$ or of any wave function also leaves $q$ unchanged, because each sign enters $M$ and the product $VT$ equally.

\textbf{Large and small $q$.} When $|q|$ is large, the profile near its centre tends to the Lorentzian $q^2/(1+\epsilon^2)$. When $q=0$ it is the window $\epsilon^2/(1+\epsilon^2)$: the replica then removes absorption from the continuum although it has no net amplitude $M$ of its own.

\textbf{A uniform potential.} Add a constant $c$ to $W$. Orthogonality of $u_E$ and $u_2$ leaves $V$ unchanged. The first part of $M$ changes by $-cz_{21}/\omega$, where $z_{21}=\langle2\mathrm p|z|1\mathrm s\rangle$, and $J$ changes by $cz_{21}/(E_a-E_2)=cz_{21}/\omega$. The changes cancel. A displacement common to all electron states therefore does not drive the replica.

\textbf{The Franck--Condon part.} Keep 1s alone as the intermediate state in the first part of $M$, and 2p alone in $J$. With $W_{11}$ and $W_{22}$ the mean values of $W$ in 1s and 2p,
\begin{equation}
M_{\rm FC}=-\frac{z_{21}W_{11}}\omega+\frac{W_{22}z_{21}}\omega=\frac{z_{21}(W_{22}-W_{11})}\omega. \label{FC}
\end{equation}
This is the dipole amplitude times the relative displacement of the oscillator. The remaining terms come from other electron states that $W$ mixes with 1s and 2p.

\section{Finite phonon lifetime}

\textbf{Corollary.} Let the phonon decay at rate $\gamma$, small compared with the other level spacings, into states that do not interfere with the ionized electron. With $x=2(E-E_r)/(\Gamma+\gamma)$, the total absorption is
\begin{equation}
\frac S{T^2}=1+\frac\Gamma{\Gamma+\gamma}\,f(x),\qquad f(x)=\frac{q^2-1+2qx}{1+x^2}. \label{damped}
\end{equation}
Its minimum is $\gamma/(\Gamma+\gamma)$ and its maximum is $1+q^2\Gamma/(\Gamma+\gamma)$.

\textit{Proof.} Decay adds $-i\gamma/2$ to $\Sigma$. The denominator is then $[(\Gamma+\gamma)/2](x+i)$, while $A$ is unchanged in leading order. The second term of \eqref{compact} acquires the factor $\Gamma/(\Gamma+\gamma)$, with $\epsilon$ replaced by $x$. The extrema follow from
\begin{equation}
f+1=\frac{(q+x)^2}{1+x^2}\ge0,\qquad q^2-f=\frac{(qx-1)^2}{1+x^2}\ge0 .
\end{equation}
Equality holds at $x=-q$ and, for $q\ne0$, at $x=1/q$; for $q=0$ the upper value is approached at large $|x|$. $\square$

The floor does not depend on $q$. Within this model, the depth of the dip compares the electronic decay with the phonon decay.

\section{A donor in the regime of 3C-SiC}

Take the rough values $m=0.35$, $\varepsilon_0=9.7$, $\varepsilon_\infty=6.5$ and a phonon energy of 120 meV. The units are $\mathrm{Ha}^*=101.2$ meV and $a^*=1.467$ nm. Then $\omega=120/101.2=1.186$, $\kappa=0.492$ and $C=0.292$. The charge self-energy is $U=0.321$, and the mean potentials are $W_{11}=-0.364$ and $W_{22}=-0.058$.

The replica lies 107 meV above the ionization edge. There $V=-0.0263$ and $T=0.1428$ in donor units, which gives
\begin{equation}
\Gamma=2\pi(0.02627)^2(101.2\ \mathrm{meV})=0.44\ \mathrm{meV}.
\end{equation}
The two parts of $M$ nearly cancel:
\begin{equation}
M=0.1129-0.0958=0.0171,\qquad q=\frac{0.0171}{\pi(-0.02627)(0.1428)}=-1.45 .
\end{equation}
The Franck--Condon part alone is 0.192, so the other intermediate states contribute $-0.175$. The cancellation makes $q$ sensitive: a 10\% change of $J$ alone changes $M$ by 56\%. Since $q<0$, the zero lies above the resonance, by $-q\Gamma/2=0.32$ meV. This is small compared with the 7.0 meV distance to the 3p replica.

Equation \eqref{photon} gives $157.96-0.38+12.82=170.4$ meV for the photon energy. The larger of the two corrections comes from the lowering of the ground state. This large net shift belongs to the one-mode model, whose mode couples strongly to 1s and weakly to 2p. With all longitudinal optical modes, second-order theory lowers 1s by 41 meV and 2p by 39 meV, both close to the free-polaron lowering of 38 meV, so the 1s--2p spacing grows by only about 2 meV and the diagonal estimate for the same replica state is about 160 meV.

The leading-order formulas were compared with a complex-scaled diagonalization of \eqref{H} containing up to four phonons. At $\lambda=0.05$ the derived width and $q$ agree with it to 0.04\% and 0.11\%. The largest difference between the profiles for $|\epsilon|\le15$ is 0.09\% of $1+q^2$. With $\gamma=\Gamma$ the computed floor is 0.5005, against the predicted $1/2$.

At full coupling, $\lambda=1$, the same diagonalization gives a photon energy of 171.7 meV, a width of 0.53 meV and $q=-0.95$. Relative to the leading-order values, the width is 21\% larger and $|q|$ is 34\% smaller. The zero still follows the Fano relation: the new $q$ and width place it at $0.953\times0.529/2=0.252$ meV, and the computed spectrum has its minimum at 0.253 meV. The peak is 2.8 times $T^2$, whereas $1+q^2$ with the new $q$ is 1.9, so the leading-order $T^2$ no longer sets the scale of the profile.

For the cross-section, a field of amplitude $\mathcal E$ causes transitions at the rate $2\pi(e\mathcal E/2)^2T^2$. Multiplying by $h\nu$ and dividing by the intensity $n c\epsilon_{\rm v}\mathcal E^2/2$, with $\epsilon_{\rm v}$ the vacuum permittivity, gives
\begin{equation}
\sigma_0=\frac{4\pi^2\alpha}n\,h\nu\,T^2(a^*)^2=9.6\times10^{-17}\ \mathrm{cm^2},
\end{equation}
where $h\nu$ is in $\mathrm{Ha}^*$ and $\alpha$ is the fine-structure constant. The index $n=2.22$ comes from a one-oscillator lattice response, and no local-field correction is made. The undamped leading-order peak is $(1+q^2)\sigma_0=3.0\times10^{-16}\ \mathrm{cm^2}$. In the same leading-order formulas, a rough phonon decay width of 0.4 meV raises the floor to $0.4/0.839=0.48$ of the direct strength $T^2$ and lowers the peak from 3.1 to 2.1 times $T^2$. These values do not carry over to the full-coupling profile, whose width, $q$ and scale are different.

\section{Beyond one mode and one mass}

One large omission is the rest of the phonon manifold. Sum $2\pi V^2$ over all modes and over the three 2p orientations. By the correlator in Lemma 1 the sum is a Coulomb exchange integral,
\begin{equation}
\Gamma_{\rm all}=2\pi C\left(R_0+\frac25R_2\right),\quad R_j=\iint u_Eu_2(r)\frac{r_<^j}{r_>^{j+1}}u_Eu_2(r')\,dr\,dr'.
\end{equation}
The factors 1 and $2/5$ are the squared angular integrals summed over orientation. The continuum reached by the photon is a single channel, so one combination of the 2p states with one phonon carries this whole width at $E_a$. It is 3.2 meV, about seven times that of the chosen mode. The 2s states with one phonon, which have the same energy in the isotropic model, are not included in this sum; with the angular factor $1/3$ and $j=1$ they add 1.3 meV at $E_a$, which gives 4.6 meV, about ten times the width of the chosen mode. The real parts of the self-energy mix this combination with the others, so a single Fano profile is not assured when all modes act. The 0.44 meV width, its $q$, the photon energies of 170.4 and 171.7 meV and the changes found at full coupling are results for the stated mode, not predictions of a measured SiC line.

The parameters resemble those of the shallow nitrogen donor in 3C-SiC, whose conduction valleys are anisotropic. With rough masses 0.25 and 0.68, a variational estimate gives 33.2 meV for 1s--2p$_0$ and 38.2 meV for 1s--2p$_\pm$, against 38.0 meV in the isotropic model. At fixed phonon energy this splits the replica by about 5 meV, more than ten times the derived width. The short-range ion potential and the coupling between valleys also move the ground state, and lattice multiphonon absorption adds a background; neither is included.

At 20 K thermal effects are negligible in this model: the phonon occupation is about $6\times10^{-31}$ and the ionized donor fraction about $5\times10^{-7}$ at $10^{17}\ \mathrm{cm^{-3}}$, when there are no compensating acceptors, three equivalent conduction valleys are counted in the band and the donor ground level has only its twofold spin degeneracy. At that density the inverse cube root of the donor density is 2.9 mean 2p radii. Randomly placed donors have a mean nearest-neighbour distance of only 1.6 such radii, so isolated donors are a doubtful assumption for the excited state. The band is assumed to be parabolic up to the continuum energy of 107 meV; this assumption was not tested. The numerical output lists the remaining inputs and intermediate values.

\section*{Computed values}
\begin{verbatim}
Effective mass: 0.35 electron masses
Static dielectric constant: 9.7
High-frequency dielectric constant: 6.5
LO phonon energy: 120 meV
Donor energy unit Ha*: 101.22 meV
Donor length unit a*: 1.4666 nm
Froehlich alpha: 0.31972
Phonon energy omega: 1.1855 Ha*
Mode charge self-energy U: 0.32104 Ha*
W11: -0.36439 Ha*
W22: -0.058308 Ha*
Continuum electron energy: 107.35 meV
Coupling V: -0.02627 Ha*^(1/2)
Direct dipole T: 0.14281 a*/Ha*^(1/2)
Ground-dressing amplitude: 0.11288 a*
Photon-then-phonon amplitude J: -0.095782 a*
Total amplitude M: 0.017101 a*
Franck-Condon part of M: 0.19233 a*
Derived Fano q: -1.4509
Derived width: 0.4389 meV
Excited-state shift: -0.37989 meV
Ground-state shift: -12.821 meV
Unshifted replica photon energy: 157.96 meV
Derived replica photon energy: 170.4 meV
Derived zero minus resonance: 0.31841 meV
2p-to-3p replica spacing: 7.0293 meV
Weak-test coupling factor: 0.05
Weak-test width error: 0.0445 %
Weak-test q error: 0.112 %
Weak-test profile error / peak: 0.0931 %
Damped-test floor (gamma=Gamma): 0.50054
Full-coupling photon energy: 171.65 meV
Full-coupling width: 0.52903 meV
Full-coupling pole q: -0.9529
Full-coupling peak / uncoupled background: 2.8196
Full-coupling dip minus resonance: 0.25306 meV
Full-coupling dip / uncoupled background: 1.07e-08
Refractive index at replica: 2.2152
Direct cross-section: 9.6038e-17 cm^2
Derived peak cross-section: 2.9822e-16 cm^2
Rough phonon decay width: 0.4 meV
Damped dip / background: 0.47681
Damped peak / background: 2.1014
Brightest all-LO-mode width: 3.2337 meV
Transverse mass: 0.25 electron masses
Longitudinal mass: 0.68 electron masses
Anisotropic 1s-2p0 energy: 33.156 meV
Anisotropic 1s-2p+- energy: 38.176 meV
Isotropic 1s-2p energy: 37.958 meV
Temperature: 20 K
LO phonon occupation: 5.77e-31
Donor density: 1e+17 cm^-3
Thermally ionized donor fraction: 4.87e-07
Donor spacing / mean 2p radius: 2.938
Continuum energy / rough band gap: 0.044728
\end{verbatim}
